Apparent Thermionic Barrier of a Contact with Gaussian Barrier Inhomogeneity

PROBLEM

A metal contact on p-type Cu2O has a hole barrier φ that varies from place to place. Over the contact area φ follows a Gaussian distribution with mean φ_m = 0.80 eV and standard deviation σ = 70 meV. The temperature is 300 K. Someone measures the saturation current density J_s, assumes a uniform contact, and calculates a barrier from the thermionic law.

(a) Show that this apparent barrier lies about 95 meV below φ_m.

(b) Which parts of the contact carry the current?

(c) Under what conditions can the result be trusted for this contact?

Barriers are positive energies in eV, and k is in eV/K, so that kT = 25.85 meV. The contact is treated as many patches side by side. Each obeys the thermionic law with the same Richardson constant A* and the same T, and is wide enough that its neighbours do not alter its barrier. Neither φ_m nor σ depends on temperature or bias.

HINTS

1. Patches in parallel share the same voltage. Which quantity has to be averaged over the area: the barrier or the current?

2. Measure φ from its mean in units of σ, and use the ratio s = σ/(kT). The exponent of the average is then quadratic, and its square can be completed.

3. Before integrating, look at the integrand. Its peak shows which barriers matter.

4. For part (c), ask whether the Gaussian still holds at that peak, whether enough patches lie there, and whether a small low-barrier patch can keep its low barrier beside higher ones.

SOLUTION

Adding the currents

At a bias V, in volts, a patch of barrier φ carries the current density

J(φ) = A*T² exp(−φ/kT) [exp(V/kT) − 1].

The bracket is the same for every patch, because V is common and φ does not depend on it. It can be taken out of the area average, which leaves

J_s = A*T² ⟨exp(−φ/kT)⟩.

The apparent barrier φ_ap is the barrier of a uniform contact with the same J_s:

J_s = A*T² exp(−φ_ap/kT), so φ_ap = kT ln(A*T²/J_s).

Equating the two expressions for J_s gives

exp(−φ_ap/kT) = ⟨exp(−φ/kT)⟩.

Doing the average

Write φ = φ_m + σx, where x has the normal density exp(−x²/2)/√(2π). Then

⟨exp(−φ/kT)⟩ = exp(−φ_m/kT) ∫ exp(−x²/2 − sx) dx/√(2π),

with x running from −∞ to ∞. Since (x + s)² = x² + 2sx + s², the exponent is

−x²/2 − sx = −(x + s)²/2 + s²/2.

The last term does not depend on x and leaves the integral as the factor exp(s²/2). What remains is a normal density centred at x = −s, whose integral is 1. Therefore

exp(−φ_ap/kT) = exp(−φ_m/kT) exp(s²/2).

Take the logarithm and multiply by −kT:

φ_ap = φ_m − kT s²/2 = φ_m − σ²/(2kT).

The sign is negative because a patch below the mean gains more current than a patch equally far above it loses. The factor 1/2 comes from completing the square.

Numbers for part (a)

The ratio is s = 70/25.85 = 2.708. The lowering is

σ²/(2kT) = (70 meV)²/(2 × 25.85 meV) = 94.8 meV.

Direct numerical integration of the average gives the same value. The mean barrier has dropped out of the lowering. For this contact,

φ_ap = 0.800 − 0.095 = 0.705 eV.

The current exceeds that of a uniform contact with barrier φ_m by the factor exp(s²/2) = 39. With a hole mass of 0.58 electron masses, A* is 69.7 A/(cm² K²), and J_s rises from 2.3 × 10⁻⁷ to 8.9 × 10⁻⁶ A/cm².

Two limits help to read the formula. If σ is much smaller than kT, the exponential can be expanded. Because ⟨x⟩ = 0 and ⟨x²⟩ = 1,

⟨exp(−sx)⟩ ≈ 1 + s²/2, and ln(1 + s²/2) ≈ s²/2.

To this order the lowering is σ²/(2kT) for any distribution of x, Gaussian or not, whose low-barrier tail falls off at least exponentially. Here s = 2.7 is not small, so the shape of the distribution matters. In the other limit, T → 0, the formula gives an unbounded lowering. No real distribution supports that, since its tail must end somewhere.

Where the current flows: part (b)

The completed square shows how the current is distributed over the barriers. It is a Gaussian of the same width σ, centred at x = −s, which means at

φ_dom = φ_m − sσ = φ_m − σ²/(kT) = 0.800 − 0.190 = 0.610 eV.

This dominant barrier lies twice as far below the mean as φ_ap does. The apparent barrier is higher than φ_dom because low-barrier patches cover little area, and φ_ap is calculated as if the whole area conducted.

Consider the area with barriers more than 2σ below the mean. Let Φ be the normal distribution function. The area fraction is Φ(−2) = 2.28 %. The current fraction is the weight of a normal density centred at −s that lies below x = −2, which is Φ(s − 2) = Φ(0.708) = 76 %. About one fortieth of the contact carries three quarters of the current.

Are there enough patches? Part (c), first condition

Suppose that a patch covers 1 µm² and the contact 1 mm², so that N = 10⁶ independent patches share the current. The relative variance of one patch current follows from the same Gaussian integral, with 2s in place of s for the square:

⟨exp(−2sx)⟩/⟨exp(−sx)⟩² − 1 = exp(2s²)/exp(s²) − 1 = exp(s²) − 1.

For the mean of N patches the relative standard deviation is

√[(exp(s²) − 1)/N] = √(39.09² − 1)/1000 = 3.9 %.

A small relative change of the current by 3.9 % shifts φ_ap by 0.039 kT = 1.0 meV. This figure is a root-mean-square value. The integrand of the squared current is centred at x = −2s = −5.4, and a contact of 10⁶ patches has on average only NΦ(−5.4) ≈ 0.03 patches that low. A few rare contacts therefore inflate the figure, and most contacts lie somewhat closer to the formula. One randomly drawn contact of 10⁶ patches gave a lowering of 93.4 meV, 1.4 meV below the formula, which is an unusually low draw. Either way the sampling error is of order 1 meV.

Small contacts behave differently. Among 4000 random contacts of 100 patches each, the median lowering was 81 meV. A contact of 100 patches has on average only 2.3 patches more than 2σ below the mean, so the region that should carry most of the current is poorly sampled.

Does a low patch keep its barrier? Part (c), second condition

In front of a low patch, the higher surroundings raise the potential energy of the holes. If the patch is too small, the top of the barrier moves into the semiconductor and lies above the interface value. This is called pinch-off.

Take a circular patch of radius R whose barrier is lower than its surroundings by Δ. The charge of the depletion layer is left unchanged, so the disturbance obeys Laplace's equation. Treat the semiconductor as a half-space. At a distance z in front of the centre, the disturbance is the interface value weighted with the half-space kernel z/[2π(r² + z²)^(3/2)]. With the area element 2πr dr, the energy deficit is

Δ z ∫ r dr/(r² + z²)^(3/2) = Δ z [1/z − 1/√(z² + R²)] = Δ [1 − z/√(z² + R²)],

where r runs from 0 to R. The undisturbed barrier falls from the interface with slope −eF, where F is the interface field. The deficit shrinks with initial slope −Δ/R, which raises the energy by Δ/R per unit length. The total slope at the interface is −eF + Δ/R. It is negative, so that the barrier falls away from the interface, if

R > Δ/(eF).

The field follows from the depletion layer. Take a static relative permittivity of 7.1 and a depletion charge density N_d = 10¹⁵ cm⁻³. The bulk hole density is taken smaller, 10¹⁴ cm⁻³, because the acceptors are deep and only partly ionized there. This places the Fermi level ζ = 0.300 eV above the valence band edge in the bulk. In the depletion approximation, with energies in joules,

F = √[2N_d(φ − ζ − kT)/ε].

The term kT is the correction for the gradual edge of the layer when the acceptors are fully ionized everywhere. Here they are only partly ionized near the edge. Without compensating donors this raises the correction to about 2.4kT and makes F about 4 % smaller at φ_m, which is neglected. For φ = φ_m the bracket is 0.474 eV, which gives F = 0.0155 MV/cm, or 1.55 V/µm, and a depletion width of 0.61 µm. For a patch with the dominant barrier, Δ = 0.190 eV and

Δ/(eF) = 0.190 V/(1.55 V/µm) = 0.12 µm.

The slope at the interface does not by itself exclude a higher maximum further in. The full axial profile was therefore evaluated for these numbers: at 1.05 times the critical radius the maximum is at the interface, and at 0.95 times it is not. A patch of 1 µm² has R = 0.56 µm and passes the criterion at its centre. At half the critical radius, the central barrier would be 0.656 eV instead of 0.610 eV. The criterion holds on the axis; near the rim the surroundings act more strongly, so a patch only just above the critical radius loses a large part of its conducting area. All fields here and below are those at zero bias. A forward bias V replaces φ by φ − V in F. At 0.2 V the bracket falls to 0.274 eV and the critical radius grows to 0.16 µm. The dominant patches, with φ − ζ = 0.31 eV, reach flat band near 0.3 V. The estimates of part (c) therefore hold only at small forward bias.

What the thermionic law leaves out: part (c), third condition

Image force. A hole at distance x from the metal has the energy −eFx − e²/(16πεx), relative to the barrier without image force. Setting the derivative to zero gives x² = e/(16πεF). At this point the two terms are equal, and the maximum is −√[e³F/(4πε)]. With an optical relative permittivity of 6.5, the barrier of a patch at φ_m drops by 18.6 meV.

Diffusion. Holes must reach the interface before they can be emitted. Let U(x) be the barrier energy, p the hole density, μ the mobility and D = μkT/e the diffusion coefficient, with kT in joules here. The hole flux G towards the metal obeys

G exp(U/kT) = D d[p exp(U/kT)]/dx.

Integrate from the interface into the bulk. Near its top the barrier is nearly linear, so ∫ exp(U/kT) dx ≈ exp(φ/kT) kT/(eF). This gives

G = μF (p_b − p_i),

where p_i is the actual hole density at the interface and p_b the density there if the holes were in equilibrium with the bulk. Emission into the metal gives a second expression, G = v_R(p_i − p_0), with p_0 the density in equilibrium with the metal and v_R = A*T²/(eN_v), where N_v is the effective density of states of the valence band. Solve each for its density difference and add them to eliminate p_i:

G = [v_D v_R/(v_D + v_R)] (p_b − p_0), with v_D = μF.

Pure thermionic emission would have v_R in place of the bracket, so diffusion multiplies the current by v_D/(v_D + v_R). For μ = 100 cm²/(V s), v_D = 1.55 × 10⁶ cm/s and v_R = 3.53 × 10⁶ cm/s. The factor is 0.31, which raises the apparent barrier of a uniform contact by −kT ln 0.306 = 31 meV.

These two effects are not small, but they act on uniform and non-uniform contacts alike. What counts for the lowering is how they vary with φ. A low patch has a weaker field, hence a smaller image-force reduction and a slower supply of holes. Both take away part of its advantage. Averaging the corrected patch currents, each with the field of a wide patch, gives a lowering of 92 meV with image force, 90 meV with diffusion and 88 meV with both. The absolute apparent barrier becomes

0.800 − 0.019 + 0.031 − 0.088 = 0.724 eV.

This sum treats the two effects as independent. The image force also flattens the top of the barrier, which slows diffusion further and raises the result by several meV, to about 0.73 eV.

Tunnelling is governed by the energy E00 = (eħ/2)√[N_d/(mε)], with m the hole mass. It is 0.29 meV here, about one ninetieth of kT, so thermal emission over the barrier dominates. Current crowding into a patch causes a voltage drop of about 10 µV at the saturation current density of the dominant barrier. In forward bias this drop grows roughly as exp(V/kT), and at 0.1 V it is still below 1 mV for the dominant barrier. Half of the current flows through lower patches, however, and a patch one σ lower carries exp(s) = 15 times the current density, so its drop at 0.1 V is several mV. With the pure thermionic law, crowding lowers the total current by about a tenth at 0.1 V and by nearly half at 0.2 V, so J_s must be taken at small bias. The resistance of the rest of the semiconductor is left out.

Comparison with real contacts

The parameters are rough values chosen for illustration, not data for one device. A mobility lower than the one used here would strengthen the diffusion correction. Two assumptions need a check on any real contact. The Gaussian must hold down to the dominant barrier, 2.7σ below the mean, and beyond it; Variation 2 shows what a missing tail costs. The patches must also be large enough. If the barrier varies on the scale of grains or interface defects less than about 0.2 µm, the low patches are pinched off. At half the critical radius, the centre of a dominant patch is 144 meV below the mean instead of 190 meV, and the lowering for a given interface σ is then smaller than the formula predicts. A σ obtained by fitting the formula to such a contact describes the effective barriers, not those at the interface.

VARIATION 1: THE BARRIER FROM A RICHARDSON PLOT

The saturation current is now measured at several temperatures, and the barrier is read from the slope of ln(J_s/T²) against 1/(kT). Is the result again φ_ap?

Let b = 1/(kT). From the solution above,

ln(J_s/T²) = ln A* − bφ_m + b²σ²/2.

The negative of the slope is

−d ln(J_s/T²)/db = φ_m − bσ² = φ_m − σ²/(kT).

At 300 K this is 0.610 eV, the dominant barrier. The reduction is 190 meV, twice that of φ_ap, because differentiating b² brings down a factor 2. Physically, the slope measures the mean barrier weighted with the current.

The tangent at 300 K, extended to b = 0, also gives a false Richardson constant. Its intercept is the value of the curve plus b times the negative slope:

ln A* − bφ_m + b²σ²/2 + b(φ_m − bσ²) = ln A* − b²σ²/2.

The apparent constant is A* exp(−s²/2) = 69.7/39.1 = 1.8 A/(cm² K²). A low slope barrier and a low Richardson constant are two sides of the same curvature.

Over a finite range the plot is slightly curved. The straight line through the points at b₁ and b₂ has the negative slope

φ_m − σ²(b₂² − b₁²)/[2(b₂ − b₁)] = φ_m − σ²b₁/2 − σ²b₂/2.

The two subtracted terms are the lowerings of φ_ap at the two temperatures. With σ held fixed they are 113.7 meV at 250 K and 81.2 meV at 350 K, so the line gives 0.800 − 0.195 = 0.605 eV.

If A* is known independently, a better plot is φ_ap against 1/(2kT). Within this model it is a straight line with slope −σ² and intercept φ_m.

VARIATION 2: A GAUSSIAN WITH CUT TAILS

Suppose that no patch differs from the mean by more than cσ, while inside this range the distribution remains Gaussian with the same parameter σ. How much of the lowering is left?

The density must be divided by its remaining area, Φ(c) − Φ(−c). Completing the square as before and putting u = x + s, the limits become s − c and s + c:

⟨exp(−sx)⟩ = exp(s²/2) [Φ(s + c) − Φ(s − c)]/[Φ(c) − Φ(−c)].

Multiplying the logarithm by kT gives

lowering = σ²/(2kT) + kT ln{[Φ(s + c) − Φ(s − c)]/[Φ(c) − Φ(−c)]}.

For c = 2, Φ(s + 2) is practically 1 and Φ(s − 2) = 0.760, the current fraction found in part (b). The numerator is 0.240. The denominator is 1 − 2 × 0.0228 = 0.954. The correction is

25.85 meV × ln(0.240/0.954) = −36 meV,

and the lowering falls from 95 to 59 meV. For cuts at 3σ and 4σ it is 82 and 92 meV. The result of part (a) thus needs a Gaussian that extends well beyond the dominant barrier at 2.7σ. A histogram that looks Gaussian within 2σ of its centre does not establish this.

The cut also removes the divergence at low temperature. Since x ≥ −c, the average cannot exceed exp(sc), and the lowering cannot exceed kT sc = cσ. For c = 2 this bound is 140 meV. The uncut formula passes it when σ²/(2kT) > 2σ, which means kT < σ/4 = 17.5 meV, or T below about 203 K. Below that temperature the uncut formula is certainly wrong for this distribution; at 300 K it is already too large by 36 meV.

The numerical output below lists the values used here.

Computed values

```
Temperature: 300 K; kT: 25.852 meV
Barrier standard deviation: 70 meV
Ratio s = sigma/kT: 2.7077
Lowering sigma^2/(2kT): 94.77 meV
Lowering by quadrature: 94.77 meV
Mean barrier: 0.800 eV
Apparent barrier: 0.7052 eV
Current enhancement exp(s^2/2): 39.09
Dominant barrier: 0.6105 eV
Dominant barrier below mean: 189.5 meV
Richardson-slope barrier: 0.6105 eV
Area more than 2 sigma below mean: 2.28 %
Current carried by that area: 76.0 %
Lowering at 250 K: 113.7 meV
Lowering at 350 K: 81.2 meV
Lowering, Gaussian cut at +-2 sigma: 59.0 meV
Lowering, Gaussian cut at +-3 sigma: 82.3 meV
Lowering, Gaussian cut at +-4 sigma: 92.1 meV
Hole mass: 0.58 electron masses
Permittivity static, optical: 7.1, 6.5
Depletion charge density: 1.0e+15 cm^-3
Bulk hole density: 1.0e+14 cm^-3
Hole mobility: 100 cm^2/(V s)
Richardson constant: 69.70 A/(cm^2 K^2)
Uniform-contact J_s: 2.281e-07 A/cm^2
Inhomogeneous-contact J_s: 8.915e-06 A/cm^2
Fermi level above valence band: 0.300 eV
Band bending less kT: 0.474 eV
Depletion width: 0.610 um
Interface field: 0.0155 MV/cm
Image lowering at mean barrier: 18.6 meV
Thermal velocity: 3.53e+06 cm/s
Diffusion velocity: 1.55e+06 cm/s
Diffusion current factor: 0.306
Diffusion rise of apparent barrier: 30.7 meV
Lowering with image force: 92.4 meV
Lowering with diffusion: 89.8 meV
Lowering with both: 87.6 meV
Tunnelling energy E00: 0.289 meV
Critical patch radius: 0.122 um
Example patch radius: 0.564 um
Axial barrier at half critical radius: 0.6561 eV
Spreading drop at J of dominant patch: 9.64 uV
Patch area: 1 um^2
Contact area: 1 mm^2
Number of patches: 1.0e+06
Relative current spread: 3.91 %
Equivalent barrier spread: 1.01 meV
Sampled lowering, one full contact: 93.4 meV
Median lowering, 100 patches: 81.2 meV
```
